Thermopower of a Nondegenerate Parabolic Band with Power-Law Scattering

In a model of an n-type InP film at 300 K with 10¹⁶ electrons per cm³, raising the electron density tenfold lowers the magnitude of the thermopower by 198.4 μV/K. Making every collision ten times more frequent does not change it. Changing how the collision time depends on energy does: the magnitude goes from 520.4 to 692.8 μV/K when the exponent r of that dependence goes from −1/2 to 3/2 at fixed density. The thermopower thus responds to the number of electrons and to the shape of the scattering law, but not to a factor common to all collision rates. Strengthening only one of several scattering mechanisms can still change it, because that alters the shape. Two derivations show why.

**The model and the result**

The electrons occupy one isotropic parabolic band in three dimensions. Their energy, measured from the band edge, is E = mv²/2. The equilibrium occupation is that of Boltzmann statistics,

f₀ = exp[(μ − E)/kT],

where k is Boltzmann's constant and μ is the chemical potential, also measured from the band edge. Collisions are elastic enough to be described by a relaxation time

τ(E) = τ₀ (E/kT)^r.

Phonons remain in local equilibrium, and holes are neglected. The electron charge is −e with e > 0, and an electric field F along x exerts the force −eF.

A voltmeter senses the electrochemical potential, so the driving field is

F* = F + (1/e) dμ/dx.

The thermopower S is defined by J = σ(F* − S dT/dx), where J is the current density and σ the conductivity. With no current, S = F*/(dT/dx). The result is

S = −(k/e)[ln(Nc/n) + r + 5/2], Nc = 2(2πmkT/h²)^(3/2),

for n much smaller than Nc and r > −5/2. Here n is the density of electrons in the band.

**First derivation: stop the current in a temperature gradient**

To first order in the gradients, the steady Boltzmann equation for the deviation δf from f₀ is

v_x ∂f₀/∂x − eF ∂f₀/∂p_x = −δf/τ.

In the first term, both μ and T depend on x:

∂f₀/∂x = (f₀/kT)[dμ/dx + ((E − μ)/T) dT/dx].

In the second, ∂E/∂p_x = v_x, so ∂f₀/∂p_x = −v_x f₀/kT. The two terms add to

δf = −τ v_x (f₀/kT)[eF* + ((E − μ)/T) dT/dx].

The field and the gradient of μ have merged into F*, so it does not matter how the driving field is divided between them.

The current is J = −e ∫ v_x δf (2 d³p/h³), the factor 2 counting spin. Averaging over directions replaces v_x² by v²/3 = 2E/(3m). The density of states follows from 2·4πp² dp/h³ with p = √(2mE), for which p² dp = ½(2m)^(3/2) √E dE:

g(E) = (4π/h³)(2m)^(3/2) √E.

Therefore

J = (e/kT) ∫ g(E) (2E/3m) τ f₀ [eF* + ((E − μ)/T) dT/dx] dE.

The factors √E, E and τ combine to E^(r+3/2). Define

A₀ = ∫ E^(r+3/2) exp(−E/kT) dE,
A₁ = ∫ E^(r+5/2) exp(−E/kT) dE,

with both integrals from zero to infinity. Constant factors, including τ₀, multiply every term and cancel when J = 0:

eF* A₀ + (1/T)(dT/dx)(A₁ − μA₀) = 0,

S = −(1/eT)(A₁/A₀ − μ).

The ratio A₁/A₀ is the mean energy of the electrons, each energy being weighted by its share of the conductivity. Integration by parts gives

A₁ = [−kT E^(r+5/2) exp(−E/kT)] + (r + 5/2) kT A₀.

The bracket is taken between zero and infinity and vanishes if r > −5/2, so A₁/A₀ = (r + 5/2)kT. The same condition makes A₀ finite. At r = −5/2 its integrand behaves as 1/E near the band edge. In units of kT, lowering the cutoff from 10⁻⁴ to 10⁻⁸ then adds 9.21 to the integral, which is ln 10⁴, and it continues to grow.

The chemical potential follows from counting electrons:

n = ∫ g f₀ dE = exp(μ/kT) (4π/h³)(2mkT)^(3/2) ∫ √x exp(−x) dx, x = E/kT.

With x = y², the last integral is 2∫ y² exp(−y²) dy. By parts this equals ∫ exp(−y²) dy = √π/2. Hence

n = 2(2πmkT/h²)^(3/2) exp(μ/kT) = Nc exp(μ/kT),

and −μ/kT = ln(Nc/n). Inserting this and A₁/A₀ into S gives the stated result. The sign is negative because the carriers are negative and their mean transported energy lies above μ.

**Second derivation: the heat carried at uniform temperature**

Now keep T and n uniform and apply only the field F. Let f₀ be normalized in velocity space, so that ∫ f₀ d³v = n. The Boltzmann equation gives

δf = (eFτ/m) ∂f₀/∂v_x.

The number flux j and the energy flux u are the integrals of v_x δf and E v_x δf. Integrating by parts in v_x moves the derivative off f₀:

j = −(eF/m) ∫ f₀ ∂(τv_x)/∂v_x d³v,
u = −(eF/m) ∫ f₀ ∂(Eτv_x)/∂v_x d³v.

The surface term at v = 0 scales as v^(3+2r) for j, so this route needs r > −3/2.

For any function G proportional to v^(2a),

∂(Gv_x)/∂v_x = G(1 + 2a v_x²/v²),

whose average over directions is G(1 + 2a/3). For G = τ, a = r; for G = Eτ, a = r + 1. With angle brackets for averages over the equilibrium electrons,

u/j = [(2r + 5)/(2r + 3)] ⟨Eτ⟩/⟨τ⟩.

The equilibrium energy distribution is proportional to √E exp(−E/kT), so by parts

⟨Eτ⟩/⟨τ⟩ = ∫ E^(r+3/2) exp(−E/kT) dE / ∫ E^(r+1/2) exp(−E/kT) dE = (r + 3/2)kT.

Since (2r + 5)/(2r + 3) = (r + 5/2)/(r + 3/2), the product is

u/j = (r + 5/2)kT.

For r = 0 this is 5kT/2, although the mean energy of an electron is 3kT/2. The extra kT arises because faster electrons contribute more to the flux.

The chemical potential can be obtained from the free energy of an ideal gas. One electron in a volume V has the partition function

z = (2V/h³) ∫ exp(−p²/2mkT) d³p = 2V(2πmkT/h²)^(3/2) = V Nc,

a product of three Gaussian integrals √(2πmkT). For N electrons the free energy is −kT ln(z^N/N!). With ln N! ≈ N ln N − N, its derivative with respect to N is

μ = −kT ln(z/N) = −kT ln(Nc/n).

The heat flux is u − μj and the current is J = −ej. Their ratio is the Peltier coefficient

Π = −(1/e)(u/j − μ) = −(kT/e)[r + 5/2 + ln(Nc/n)].

It remains to show that Π = TS. Write δf = f₀φ, and let W(p,p′) be the rate of scattering from p to p′. Equilibrium phonons ensure detailed balance, f₀(p)W(p,p′) = f₀(p′)W(p′,p). The net collision rate into p is then −f₀Cφ, with

Cφ = Σ W(p,p′)[φ(p) − φ(p′)], summed over p′.

Define (a,b) as the sum of f₀ab over all electron states per unit volume. Exchanging p and p′ in half of the double sum gives

(a,Cb) = ½ Σ f₀W [a(p) − a(p′)][b(p) − b(p′)],

summed over both momenta per unit volume. This is symmetric in a and b, so C⁻¹ is symmetric too. The inverse exists for the odd functions of momentum needed here, provided that collisions relax them all.

With h_x = v_x(E − μ), the driving terms of the first derivation give

Cφ = −(1/kT)[eF* v_x + (1/T)(dT/dx) h_x].

The current is −e(v_x,φ) and the heat flux is (h_x,φ). Setting the current to zero, and separately setting dT/dx to zero, gives

S = −(v_x,C⁻¹h_x)/[eT(v_x,C⁻¹v_x)],
Π = −(h_x,C⁻¹v_x)/[e(v_x,C⁻¹v_x)].

The symmetry of C⁻¹ makes Π = TS, and the second derivation is complete.

**What each derivation assumes**

Both use a parabolic band, Boltzmann statistics and a power-law τ. The first treats the open circuit directly and needs no relation between heat and current, and it holds over the full range r > −5/2. The second separates j from u and is restricted to r > −3/2, which includes the scattering laws used below. It also needs detailed balance. In return, its last part does not require a relaxation time: Π = TS survives when collisions exchange energy with equilibrium phonons. The mean transported energy can then be found from the response to a field alone, even when no exponent r exists.

**The numbers for the film**

The inputs are T = 300 K, n = 10¹⁶ cm⁻³ and m = 0.08 electron masses. They give Nc = 5.678×10¹⁷ cm⁻³ and ln(Nc/n) = 4.0392. The unit k/e is 86.173 μV/K.

Three scattering laws set the range of r. Each rate contains the density of final states, proportional to √E.

- For acoustic phonons at high temperature, the squared matrix element does not depend on the momentum transfer q. Thus 1/τ ∝ √E and r = −1/2.
- For polar optical phonons in the elastic limit, it varies as 1/q², with q² = 2p²(1 − cos θ) for scattering angle θ. The factor 1 − cos θ that measures momentum loss cancels, leaving 1/τ ∝ √E/E and r = 1/2.
- For ionized impurities, it varies as 1/q⁴, so 1/τ ∝ √E/E² and r = 3/2, apart from a slowly varying logarithm. With screening by 10¹⁶ electrons per cm³ at 300 K and a static dielectric constant of 12.5, that logarithm lowers the effective exponent to about 1.34.

For r = 1/2,

S = −86.173 × (4.0392 + 3) = −606.6 μV/K.

The density term supplies 348.1 μV/K of the magnitude and the transported energy 258.5 μV/K. In energies, the chemical potential lies 104.4 meV below the band edge and the mean transported energy 77.6 meV above it. A tenfold change of n changes the logarithm by ln 10, hence the 198.4 μV/K of the opening. A change of r by 2 changes |S| by 2k/e, or 172.3 μV/K.

**Approaching degeneracy**

When n is not very small compared with Nc, the next term of the Fermi function matters. With z = exp(μ/kT) and y = n/Nc,

f = z exp(−x) − z² exp(−2x) + …

Counting electrons gives y = z − z²/2^(3/2), so ln z = ln y + y/2^(3/2) to first order in y. The conductivity weight contains −df/dx = z exp(−x) − 2z² exp(−2x). Let s = r + 5/2. Each integral over exp(−2x) is the corresponding one over exp(−x) divided by a power of 2, so the mean of x is

s[1 − z2^(−s)]/[1 − z2^(1−s)] ≈ s[1 + z2^(−s)].

Subtracting ln z gives

e|S|/k = ln(Nc/n) + s + (n/Nc)[s2^(−s) − 2^(−3/2)].

For r = 1/2 the last bracket is 0.375 − 0.354 = 0.021: the two effects of degeneracy nearly cancel. With n/Nc = 0.0176 the correction is about 0.03 μV/K. At 10¹⁸ cm⁻³, where n exceeds Nc and the expansion no longer applies, full Fermi statistics give 214.58 μV/K and the simple formula 209.75 μV/K. The small difference there is particular to this exponent and density; it does not make the gas nondegenerate.

**Density taken from a Hall measurement**

In a weak magnetic field B, try δf = (f₀/kT) v·a(E), where a is a vector. The magnetic force does no work, so it acts only on the direction of v, and the Boltzmann equation becomes

a = −eτF + (eτ/m) B×a ≈ −eτF − (e²τ²/m) B×F.

Summing the current over energies gives

J = (ne²/m)[⟨τ⟩_c F + (e/m)⟨τ²⟩_c B×F],

where ⟨ ⟩_c is an average with normalized weight x^(3/2) exp(−x). Solving for F to first order in B gives a Hall coefficient of magnitude r_H/(ne), with

r_H = ⟨τ²⟩_c/⟨τ⟩_c² = Γ(2r + 5/2)Γ(5/2)/Γ(r + 5/2)².

Here Γ is the gamma function, and r > −5/4 is required. For r = 1/2, r_H = 1.1045. Reading the Hall coefficient as 1/(ne) therefore gives the density n/r_H. Putting that density into the thermopower formula overestimates |S| by (k/e) ln r_H = 8.6 μV/K. This figure belongs to the elastic law with r = 1/2; for the inelastic polar scattering at 300 K treated in the next section, the Hall factor is about 1.24 and the overestimate about 19 μV/K.

**The model beside a real InP film**

The lowest conduction valley of InP is single and nearly isotropic, and at energies of a few kT it is roughly parabolic. The mass and the other material inputs are rough typical values, and the density is that of a lightly doped film. The density is taken as uniform across the film. This is a real restriction: at 10¹⁶ cm⁻³ a surface barrier of 0.4 V depletes about 230 nm of a 1000 nm film at each face, and inserting the thickness-averaged density then overestimates |S| by roughly 17 μV/K for one depleted face and 37 μV/K for two. If the density of band electrons is known and uniform, the largest correction sized here comes from inelastic scattering. The optical phonon energy, taken as 43 meV, is 1.66 kT, so a polar collision changes an electron's energy substantially. Solving the linearized Boltzmann equation for unscreened polar scattering, with each collision changing E by one phonon energy, gives a mean transported energy of 1.97 kT instead of 3 kT. The magnitude becomes 517.8 μV/K, which is 88.8 μV/K below the elastic value. The last digits depend on the input: phonon energies of 41 and 44 meV give 520.2 and 516.8 μV/K. When kT is twenty phonon energies, the same calculation gives an effective r of 0.499, in agreement with the elastic limit.

At 300 K the effective exponent is −0.53, almost the acoustic value, although the calculation contains no acoustic phonons. An exponent inferred from thermopower therefore does not by itself identify the scattering mechanism.

The effects listed next are smaller. Each shift is relative to the elastic r = 1/2 result. Those from the band shape and from impurities depend on that starting point, so they cannot simply be added to the inelastic value.

- A nonparabolic band E(1 + αE) = p²/2m with α = 0.632 eV⁻¹, at unchanged r, adds 3.7 μV/K to |S|. The polar collision time itself changes in such a band, and even the sign depends on this: with the elastic polar τ ∝ dE/dp the shift is about −1.7 μV/K, and on the inelastic solution it is about +5 to +7 μV/K.
- Impurity scattering with an assumed 0.2 of the polar rate at E = kT adds 7.1 μV/K. Screened Coulomb scattering by 10¹⁶ ionized donors per cm³ is only about 0.035 of the elastic polar rate (dielectric constants 12.5 and 9.61), but it weighs more against the inelastic rate and raises the inelastic value by about 8.5 μV/K.
- Phonon drag adds an estimated 2.4 μV/K. Electrons of mobility M pass momentum to acoustic phonons at roughly the rate neF M/M_ac per volume, if the energy dependence of the collision times is ignored, where M_ac is the acoustic-limited mobility. Phonons of speed c keep it for a time l/c and carry an energy flux c² times their momentum density. Dividing by neMF and by T gives cl/(M_ac T). The values are c = 5000 m/s, M_ac = 6.9×10⁴ cm²/Vs and l = 1000 nm, the film thickness, which is an order-of-magnitude choice.
- The equilibrium ratio of holes to electrons is about 2×10⁻¹⁸, so holes are negligible.

In a disordered film with electron traps, the meaning of n needs particular care. If only a tenth of the electrons are in band states and the trapped ones carry no current, inserting the total density underestimates |S| by (k/e) ln 10, again 198.4 μV/K. If disorder also changes the energy dependence of the conductivity near the band edge, the weight E^(r+3/2) no longer applies. The term r + 5/2 must then be replaced by the mean transported energy, divided by kT, for the actual conductivity. If the density of states changes as well, the chemical potential must be recalculated from it, because ln(Nc/n) assumes a parabolic band. The numerical output below lists the values for the film.

Numbers as computed

```
largest error of formula, Boltzmann test: 8.3e-06 k/e
conductivity growth at r=-5/2, cutoff 1e-4 to 1e-8: 9.2102
temperature: 300 K
electron density n: 1.0e+16 cm^-3
electron mass: 0.08 m_e
thermal energy kT: 25.85 meV
k/e: 86.173 uV/K
Nc: 5.678e+17 cm^-3
n/Nc: 0.01761
ln(Nc/n): 4.0392
chemical potential from band edge: -104.4 meV
mean transported energy, r=1/2: 77.56 meV
density part of |S|: 348.1 uV/K
energy part of |S|, r=1/2: 258.5 uV/K
S for r=-0.5: -520.4 uV/K
S for r=+0.5: -606.6 uV/K
S for r=+1.5: -692.8 uV/K
fall of |S| per decade of n: 198.4 uV/K
Hall factor, r=1/2: 1.1045
|S| shift if Hall density is used: +8.6 uV/K
n=1e+16 cm^-3: |S| simple 606.59, Fermi 606.63 uV/K
n=1e+17 cm^-3: |S| simple 408.17, Fermi 408.52 uV/K
n=1e+18 cm^-3: |S| simple 209.75, Fermi 214.58 uV/K
optical phonon energy: 43 meV
phonon energy / kT: 1.663
inelastic polar mean energy / kT: 1.9698
inelastic polar effective r: -0.5302
effective r when kT = 20 phonon energies: 0.4993
|S| shift, inelastic polar scattering: -88.8 uV/K
|S| with inelastic polar scattering: 517.8 uV/K
band gap: 1.34 eV
nonparabolicity alpha: 0.632 1/eV
|S| shift, nonparabolic band: +3.7 uV/K
impurity/polar rate ratio at E=kT: 0.2
|S| shift, impurity admixture: +7.1 uV/K
film thickness: 1000 nm
sound speed: 5000 m/s
deformation potential: 7.0 eV
elastic constant: 100 GPa
acoustic-limited mobility: 6.89e+04 cm^2/Vs
|S| addition, phonon drag estimate: +2.4 uV/K
hole mass: 0.6 m_e
equilibrium hole/electron ratio: 2.0e-18
```
